\section{One projector between two plane waves}

Take a crystal with one atom per cell at $\boldsymbol\tau$, cell volume $\Omega$, and a nonlocal potential made of a single spherical projector $\beta(r)$ of strength $D$ on each atom. Hartree atomic units are used throughout, and $\mathrm{i}$ is the imaginary unit. One atom contributes the operator $|\beta_{\boldsymbol\tau}\rangle D\langle\beta_{\boldsymbol\tau}|$ with $\beta_{\boldsymbol\tau}(\mathbf r)=\beta(|\mathbf r-\boldsymbol\tau|)$. Its overlap with a plane wave normalized in one cell follows from the substitution $\mathbf r=\boldsymbol\tau+\boldsymbol\rho$:
\begin{equation}
\langle\mathbf K|\beta_{\boldsymbol\tau}\rangle=\Omega^{-1/2}\int e^{-\mathrm{i}\mathbf K\cdot\mathbf r}\beta(|\mathbf r-\boldsymbol\tau|)\,d^3r=\Omega^{-1/2}e^{-\mathrm{i}\mathbf K\cdot\boldsymbol\tau}\tilde\beta(K),
\end{equation}
where $\tilde\beta(K)=\int e^{-\mathrm{i}\mathbf K\cdot\boldsymbol\rho}\beta(\rho)\,d^3\rho$ is real and depends only on $K=|\mathbf K|$ because $\beta$ is real and spherical. The atom's position enters only through the phase. Between an incoming wave $\mathbf K$ and an outgoing wave $\mathbf K'$,
\begin{equation}
\langle\mathbf K'|\beta_{\boldsymbol\tau}\rangle D\langle\beta_{\boldsymbol\tau}|\mathbf K\rangle=\frac{D}{\Omega}\,\tilde\beta(K')\tilde\beta(K)\,e^{-\mathrm{i}\mathbf K'\cdot\boldsymbol\tau}e^{+\mathrm{i}\mathbf K\cdot\boldsymbol\tau}.
\end{equation}
Differentiating with respect to $\tau_\alpha$ brings down $-\mathrm{i}K'_\alpha$ from the first phase and $+\mathrm{i}K_\alpha$ from the second. With $\mathbf Q=\mathbf K'-\mathbf K$,
\begin{equation}
\frac{\partial}{\partial\tau_\alpha}\langle\mathbf K'|V|\mathbf K\rangle=-\mathrm{i}Q_\alpha\,\frac{D}{\Omega}\,\tilde\beta(K')\tilde\beta(K)\,e^{-\mathrm{i}\mathbf Q\cdot\boldsymbol\tau}.
\label{eq:simple}
\end{equation}
Three features of this result carry over to the general case. The derivative never acts on the form factor $\tilde\beta$, so no radial function has to be differentiated. The element vanishes for $\mathbf Q=0$: moving the atom multiplies its overlap with a single plane wave by a pure phase, so such a wave exerts no force on the atom. And the form factor is a product of a function of $\mathbf K'$ and a function of $\mathbf K$ (a sum of such products when there are several projectors), whereas a local potential gives a function $\tilde v(|\mathbf Q|)$ of the transfer alone. The two coincide when the projector is much narrower than the wavelengths involved, since then $\tilde\beta(K)\approx\tilde\beta(0)$ and the atom acts as a contact potential of strength $D\tilde\beta(0)^2$. Outside that limit the projector must be evaluated separately at the two wave vectors, and the product form allows the two sums over plane waves to be done separately.

\section{Definitions}

The crystal has lattice vectors $\mathbf R$, reciprocal vectors $\mathbf G$, atoms $\kappa$ at $\mathbf R+\boldsymbol\tau_\kappa$, and periodic boundary conditions over $N$ cells. The pseudopotential is norm-conserving, scalar (no spin-orbit term) and separable:
\begin{equation}
V_{\mathrm{NL}}=\sum_{\mathbf R\kappa}\sum_{l\mu}\sum_{ij}|\beta_{\kappa il\mu}^{\mathbf R}\rangle D^{\kappa l}_{ij}\langle\beta_{\kappa jl\mu}^{\mathbf R}|,\qquad
\beta^{\mathbf R}_{\kappa il\mu}(\mathbf r)=\beta_{\kappa il}(\rho)Y_{l\mu}(\hat{\boldsymbol\rho}),
\end{equation}
with $\boldsymbol\rho=\mathbf r-\mathbf R-\boldsymbol\tau_\kappa$, real radial functions labelled by $i,j$, and a real symmetric matrix $D^{\kappa l}$ that is independent of $\mu$ and does not mix different $l$. The Kleinman-Bylander form proper has one radial function per $l$: $\beta_l=\delta V_l\,\phi_l$ and $D^l=1/\langle\phi_l|\delta V_l|\phi_l\rangle$, where $\delta V_l$ is the semilocal potential minus the local one and $\phi_l$ the reference orbital. The $Y_{l\mu}$ are any orthonormal set of $2l+1$ spherical harmonics, real or complex. A compound index $a=(i,l,\mu)$ and the block-diagonal matrix $D^\kappa_{ab}$ abbreviate the sums.

Bloch states are normalized in one cell,
\begin{equation}
\psi_{n\mathbf k}(\mathbf r)=\Omega^{-1/2}\sum_{\mathbf K}c_n(\mathbf K)e^{\mathrm{i}\mathbf K\cdot\mathbf r},\qquad \mathbf K=\mathbf k+\mathbf G,\quad \tfrac12K^2<E_{\mathrm{cut}},
\end{equation}
with $\sum|c_n|^2=1$. Primes mark quantities at $\mathbf k+\mathbf q$, so $\mathbf K'=\mathbf k+\mathbf q+\mathbf G'$. Since such a state has norm $N$ over the whole crystal, a matrix element is the integral over all $N$ cells divided by $N$.

The perturbation is the derivative with respect to the position of every atom of type $\kappa$, weighted by the phase of its cell:
\begin{equation}
\partial_{\kappa\alpha,\mathbf q}V=\sum_{\mathbf R}e^{\mathrm{i}\mathbf q\cdot\mathbf R}\frac{\partial V_{\mathrm{NL}}}{\partial\tau_{\mathbf R\kappa\alpha}},\qquad
M^{\kappa\alpha}_{mn}(\mathbf k,\mathbf q)=\frac1N\langle\psi_{m\mathbf k+\mathbf q}|\partial_{\kappa\alpha,\mathbf q}V|\psi_{n\mathbf k}\rangle .
\label{eq:def}
\end{equation}
The element is bare: projectors move rigidly with the atom, $D$ stays fixed, and the induced change of the Hartree and exchange-correlation potentials is left out. It has units of Ha/bohr. Its modulus is fixed for nondegenerate bands; its phase depends on the arbitrary phases of the two states and on the phase convention in \eqref{eq:def}.

\section{The projector in plane waves}

The plane-wave expansion, complex-conjugated, reads
\begin{equation}
e^{-\mathrm{i}\mathbf K\cdot\boldsymbol\rho}=4\pi\sum_{l'\mu'}(-\mathrm{i})^{l'}j_{l'}(K\rho)\,Y_{l'\mu'}(\hat{\mathbf K})\,Y^*_{l'\mu'}(\hat{\boldsymbol\rho}).
\end{equation}
Multiplying by $\beta_{il}(\rho)Y_{l\mu}(\hat{\boldsymbol\rho})$ and integrating over angles keeps only $l'\mu'=l\mu$ by orthonormality. With the shift of origin used in the first section,
\begin{align}
\langle\mathbf K|\beta^{\mathbf R}_{\kappa a}\rangle&=e^{-\mathrm{i}\mathbf K\cdot\mathbf R}P_{\kappa a}(\mathbf K),\\
P_{\kappa a}(\mathbf K)&=\Omega^{-1/2}\,4\pi(-\mathrm{i})^lY_{l\mu}(\hat{\mathbf K})\,F_{\kappa il}(K)\,e^{-\mathrm{i}\mathbf K\cdot\boldsymbol\tau_\kappa},\label{eq:P}\\
F_{\kappa il}(K)&=\int_0^\infty r^2j_l(Kr)\,\beta_{\kappa il}(r)\,dr .
\end{align}
The structure-factor phase carries the full wave vector, $\mathbf k+\mathbf G$ or $\mathbf k+\mathbf q+\mathbf G'$.

For small $K$, $j_l(Kr)\propto K^l$, so $F/K^l$ is finite at $K=0$, while $K^lY_{l\mu}(\hat{\mathbf K})$ is a polynomial in the Cartesian components. Evaluating \eqref{eq:P} as $[K^lY_{l\mu}]\,[F/K^l]$ removes the undefined direction $\hat{\mathbf K}$ at $\mathbf K=0$.

For Gaussian projectors $\beta_{il}=\mathcal N_{il}\,r^{l+2(i-1)}e^{-r^2/2\sigma^2}$ the transform is closed. Put $\gamma=1/2\sigma^2$ and use the series $j_l(x)=\sum_t(-1)^tx^{l+2t}/[2^t\,t!\,(2l+2t+1)!!]$ together with
\begin{equation}
\int_0^\infty r^{2l+2t+2}e^{-\gamma r^2}dr=\frac{\Gamma(l+t+\frac32)}{2\gamma^{l+t+3/2}}=\frac{(2l+2t+1)!!\,\sqrt\pi}{2^{l+t+2}\gamma^{l+t+3/2}} .
\end{equation}
The double factorials cancel term by term, and the rest is an exponential series:
\begin{equation}
I_l(\gamma)=\int_0^\infty r^{l+2}j_l(Kr)e^{-\gamma r^2}dr=\frac{\sqrt\pi\,K^l}{2^{l+2}\gamma^{l+3/2}}\sum_t\frac{1}{t!}\Big(-\frac{K^2}{4\gamma}\Big)^t=\frac{\sqrt\pi\,K^l}{2^{l+2}\gamma^{l+3/2}}e^{-K^2/4\gamma}.
\end{equation}
Since $\gamma^{-(l+3/2)}=2^{l+3/2}\sigma^{2l+3}$ and $1/4\gamma=\sigma^2/2$,
\begin{equation}
F_{1l}(K)=\mathcal N_{1l}\sqrt{\pi/2}\;\sigma^{2l+3}K^le^{-K^2\sigma^2/2}.
\end{equation}
An extra factor $r^2$ in the integrand is produced by $-\partial/\partial\gamma$, and $-\partial_\gamma\ln I_l=(l+\frac32)/\gamma-K^2/4\gamma^2=\sigma^2(2l+3)-K^2\sigma^4$, so
\begin{equation}
F_{2l}(K)=\mathcal N_{2l}\sqrt{\pi/2}\;\sigma^{2l+3}K^le^{-K^2\sigma^2/2}\,\sigma^2\,(2l+3-K^2\sigma^2).
\end{equation}
The normalization $\int r^2\beta^2dr=1$ follows from the same Gaussian integral with exponent $1/\sigma^2$: for the power $d=l+2(i-1)$, $\mathcal N^{-2}=\frac12\sigma^{2d+3}\Gamma(d+\frac32)$.

\section{Derivative and lattice sum}

Move the atom $(\mathbf R,\kappa)$ by $\mathbf u$. Every overlap with $\mathbf K'$ gains $e^{-\mathrm{i}\mathbf K'\cdot\mathbf u}$ and every conjugate overlap with $\mathbf K$ gains $e^{+\mathrm{i}\mathbf K\cdot\mathbf u}$. The contribution of that atom between two plane waves is therefore
\begin{equation}
e^{-\mathrm{i}\mathbf Q\cdot(\mathbf R+\mathbf u)}\,W_\kappa(\mathbf K',\mathbf K),\qquad W_\kappa(\mathbf K',\mathbf K)=\sum_{ab}P_{\kappa a}(\mathbf K')D^\kappa_{ab}P^*_{\kappa b}(\mathbf K),
\label{eq:moved}
\end{equation}
which is exact for any $\mathbf u$. The derivative at $\mathbf u=0$ is $-\mathrm{i}Q_\alpha e^{-\mathrm{i}\mathbf Q\cdot\mathbf R}W_\kappa$. Inserting it in \eqref{eq:def} leaves the lattice sum $N^{-1}\sum_{\mathbf R}e^{\mathrm{i}(\mathbf q-\mathbf Q)\cdot\mathbf R}$. If $\mathbf q-\mathbf Q$ is a reciprocal vector every term is one and the sum is one. Otherwise there is a lattice vector $\mathbf R_0$ with $e^{\mathrm{i}(\mathbf q-\mathbf Q)\cdot\mathbf R_0}\neq1$; shifting the summation by $\mathbf R_0$ multiplies the sum by that factor while leaving it unchanged, so the sum is zero. The perturbation thus connects $\mathbf k$ only to $\mathbf k+\mathbf q$, and
\begin{equation}
M^{\kappa\alpha}_{mn}=\sum_{\mathbf K'\mathbf K}c'^*_m(\mathbf K')\,(-\mathrm{i}Q_\alpha)\,W_\kappa(\mathbf K',\mathbf K)\,c_n(\mathbf K),\qquad \mathbf Q=\mathbf q+\mathbf G'-\mathbf G .
\label{eq:dense}
\end{equation}

The sum over $\mu$ in $W_\kappa$ can be done. Within one $l$ the factors $(-\mathrm{i})^l$ and $(+\mathrm{i})^l$ multiply to one, and the addition theorem gives $\sum_\mu Y_{l\mu}(\hat{\mathbf K}')Y^*_{l\mu}(\hat{\mathbf K})=(2l+1)\mathcal P_l(\cos\theta)/4\pi$, with $\mathcal P_l$ the Legendre polynomial and $\theta$ the angle between $\mathbf K'$ and $\mathbf K$. The prefactor is $(4\pi)^2/(4\pi\Omega)$:
\begin{equation}
W_\kappa=\frac{4\pi}{\Omega}e^{-\mathrm{i}\mathbf Q\cdot\boldsymbol\tau_\kappa}\sum_l(2l+1)\mathcal P_l(\cos\theta)\sum_{ij}F_{\kappa il}(K')D^{\kappa l}_{ij}F_{\kappa jl}(K).
\label{eq:legendre}
\end{equation}
Apart from the structure factor, $W_\kappa$ is real, symmetric in $\mathbf K'\leftrightarrow\mathbf K$, and unchanged when both vectors are reversed. It does not depend on the choice of harmonics. The cancellation of $(-\mathrm{i})^l$ needs $D$ diagonal in $l$; a matrix that couples $l$ to $l'$ leaves a factor $(-\mathrm{i})^{l-l'}$.

\section{The factorized scheme}

Write $Q_\alpha=K'_\alpha-K_\alpha$ in \eqref{eq:dense} and insert the product form of $W_\kappa$. Define for each state
\begin{equation}
b_{an}=\sum_{\mathbf K}P^*_{\kappa a}(\mathbf K)c_n(\mathbf K),\qquad b^\alpha_{an}=\sum_{\mathbf K}K_\alpha P^*_{\kappa a}(\mathbf K)c_n(\mathbf K),
\end{equation}
and $b'$, $b'^\alpha$ likewise at $\mathbf k+\mathbf q$. The first is the overlap $\langle\beta_a|\psi_n\rangle$ with the projector in the home cell. The sums over $\mathbf K'$ that occur are $\sum c'^*_mP_a=b'^*_{am}$ and $\sum c'^*_mK'_\alpha P_a=b'^{\alpha*}_{am}$, because $K'_\alpha$ is real. Then
\begin{equation}
M^{\kappa\alpha}_{mn}=\sum_{ab}D^\kappa_{ab}\Big[-\mathrm{i}\,b'^{\alpha*}_{am}\,b_{bn}+\mathrm{i}\,b'^*_{am}\,b^\alpha_{bn}\Big].
\label{eq:main}
\end{equation}
The first term, called the bra term below, comes from moving the projector that overlaps the final state; the ket term comes from moving the one that overlaps the initial state. Each is a definite matrix element, with one projector differentiated and the other held fixed, but the split of the factor $Q_\alpha$ between the two terms is not unique. If a constant $\zeta$ is added to both $K'_\alpha$ and $K_\alpha$ in the derivative factors, the bra term changes by $-\mathrm{i}\zeta\,b'^\dagger Db$ and the ket term by the opposite amount, so the sum is unchanged. The same argument shows what may be dropped: the pair of factors $(q_\alpha+G'_\alpha,\,G_\alpha)$ is correct, with $\zeta=-k_\alpha$, while the pair $(G'_\alpha,\,G_\alpha)$ loses the term $-\mathrm{i}q_\alpha\,b'^\dagger Db$.

The vector $\mathbf q$ does not appear explicitly in \eqref{eq:main}. Each factor belongs to one state and is built from that state's own wave vectors.

\begin{verbatim}
procedure overlaps(point p, atom kappa):
    K[g]    = Cartesian wave vectors stored with the coefficients c[g,n] of p
    P[a,g]  = 4 pi (-i)^l S_lmu(K[g]) f_il(|K[g]|) exp(-i K[g].tau) / sqrt(Omega)
              with S = K^l Y_lmu (polynomial) and f = F / K^l
    b       = conj(P) . c                       (Nproj x Nb)
    bd[al]  = conj(P) . (K[:,al] * c)           (al = x, y, z)
    store b, bd

procedure element(k, q):
    p = mesh point equal to k+q modulo a reciprocal vector
    for each atom kappa:
        (b,  bd)  = overlaps(k, kappa)
        (b2, bd2) = overlaps(p, kappa)
        for al in x, y, z:
            M[kappa,al] = -i herm(bd2[al]) . D . b + i herm(b2) . D . bd[al]
    g = sum over kappa, al of e[kappa,al] M[kappa,al] / sqrt(2 mass[kappa] omega)
\end{verbatim}

The last line forms the coupling to a mode. If the displacement operator is written as
\begin{equation}
u_{\mathbf R\kappa\alpha}=N^{-1/2}\sum_{\mathbf q}(2\mathcal M_\kappa\omega)^{-1/2}e_{\kappa\alpha}(\mathbf q)\,e^{\mathrm{i}\mathbf q\cdot\mathbf R}\,(a_{\mathbf q}+a^\dagger_{-\mathbf q})
\end{equation}
for one branch, with masses $\mathcal M_\kappa$, frequency $\omega$ and $\sum|e_{\kappa\alpha}|^2=1$, then the first-order change $\sum u\,\partial V_{\mathrm{NL}}/\partial\tau$ contains exactly the lattice sum of \eqref{eq:def}, and the coefficient of $N^{-1/2}(a_{\mathbf q}+a^\dagger_{-\mathbf q})$ between the two states is
\begin{equation}
g_{mn}=\sum_{\kappa\alpha}(2\mathcal M_\kappa\omega)^{-1/2}e_{\kappa\alpha}M^{\kappa\alpha}_{mn}.
\label{eq:g}
\end{equation}

The bare nonlocal element has been reduced to products of projector overlaps, each built from one state's own wave vectors, and combined into the coupling to a phonon mode. The cost, phase conventions, exact identities, finite-displacement tests and a worked example remain.
